# Wave-optical brightness theorem, applied to polarising LED light

## 1. Premises and conventions

I want the largest power that a passive optical device can deliver into a chosen set of output channels when the incident light is partially coherent. I work in a narrow frequency band, with these premises.

1. **Channels.** There are $n$ input and $m$ output channels. A channel is one spatial mode in one polarisation. The channels are orthogonal in power and normalised to unit power, so an amplitude vector $a\in\mathbb C^n$ brings in the power $a^\dagger a=\sum_j|a_j|^2$, and an output vector $b\in\mathbb C^m$ carries away $b^\dagger b$.
2. **Linearity.** The device acts as $b=Sa$ with a fixed $m\times n$ matrix $S$, and it preserves frequency.
3. **Passivity.** For every $a$, the outgoing power is no larger than the incoming power. The device emits no light of its own in the band, and every channel that brings light to it is among the $n$ inputs.
4. **Stationary light.** The amplitudes fluctuate, and angle brackets denote their average. Powers below are averaged powers.

A dagger denotes the conjugate transpose. For Hermitian matrices, $A\le B$ means that $v^\dagger(B-A)v\ge0$ for every vector $v$.

## 2. Passivity makes $S$ a contraction

Premise 3 reads $a^\dagger S^\dagger S a\le a^\dagger a$ for every $a$. By the definition of the matrix inequality this is

$$S^\dagger S\le I. \tag{1}$$

A matrix with this property is a contraction. A lossless device whose outgoing channels are all listed has $S^\dagger S=I$. Absorption, or light leaving through unlisted channels, is covered by the inequality.

## 3. The coherency matrix

I describe the incident light by

$$\rho_{\rm in}=\langle aa^\dagger\rangle .$$

Its diagonal elements are the channel powers, and its off-diagonal elements are the correlations between channels. The trace is the total incident power $P$.

Any normalised combination $v$ of input channels is itself a channel, with amplitude $v^\dagger a$. Its power is

$$\langle|v^\dagger a|^2\rangle=v^\dagger\rho_{\rm in}v\ge0 .$$

Hence $\rho_{\rm in}$ is Hermitian and positive semidefinite. I write its orthonormal eigenvectors as $u_i$ and order its eigenvalues as

$$p_1\ge p_2\ge\dots\ge p_n\ge0,\qquad \sum_{i=1}^n p_i=P .$$

Since $S$ is fixed, it can be taken out of the average:

$$\rho_{\rm out}=\langle Sa\,a^\dagger S^\dagger\rangle=S\rho_{\rm in}S^\dagger. \tag{2}$$

## 4. Power in $k$ output channels

I select $k$ orthonormal output channels, $k\le\min(m,n)$, and collect them as the columns of an $m\times k$ matrix $V$ with $V^\dagger V=I$. They may be any orthonormal combinations of the listed outputs. Their total power is

$$P_k=\operatorname{tr}(V^\dagger\rho_{\rm out}V).$$

I insert (2) and use the cyclic property of the trace:

$$P_k=\operatorname{tr}(M\rho_{\rm in}),\qquad M=S^\dagger VV^\dagger S. \tag{3}$$

All properties of the device and of the selection now sit in $M$. I need three facts about it.

**Lower bound.** For every $a$, $a^\dagger Ma=\|V^\dagger Sa\|^2\ge0$, so $M\ge0$.

**Upper bound.** The matrix $VV^\dagger$ is an orthogonal projector, which cannot lengthen a vector. With (1),

$$a^\dagger Ma=\|V^\dagger Sa\|^2\le\|Sa\|^2\le\|a\|^2,$$

so $M\le I$.

**Trace.** The factor $V^\dagger S$ has $k$ rows, so $M$ has rank at most $k$. It therefore has at most $k$ nonzero eigenvalues, each between 0 and 1, and $\operatorname{tr}M\le k$.

In the eigenbasis of $\rho_{\rm in}$ I define $m_i=u_i^\dagger Mu_i$. Then (3) and the three facts become

$$P_k=\sum_{i=1}^n p_im_i,\qquad 0\le m_i\le1,\qquad \sum_{i=1}^n m_i\le k. \tag{4}$$

The number $m_i$ is the fraction of the power in eigenmode $u_i$ that reaches the selected outputs. The last condition limits the sum of these fractions.

## 5. The bound

The remaining question is how large the weighted sum in (4) can be. I subtract it from the sum of the $k$ largest eigenvalues and arrange the difference around $p_k$:

$$\begin{aligned}
\sum_{i\le k}p_i-\sum_{i=1}^n p_im_i
={}&\sum_{i\le k}(p_i-p_k)(1-m_i)+\sum_{i>k}(p_k-p_i)m_i\\
&+p_k\Big(k-\sum_{i=1}^n m_i\Big).
\end{aligned}\tag{5}$$

To verify this, I collect the terms on the right that contain $p_k$ as a prefactor. They are

$$p_k\Big[-k+\sum_{i\le k}m_i+\sum_{i>k}m_i+k-\sum_{i=1}^n m_i\Big]=0 .$$

What remains is $\sum_{i\le k}p_i(1-m_i)-\sum_{i>k}p_im_i$, which is the left side.

Every term on the right of (5) is nonnegative. In the first sum $p_i\ge p_k$ and $m_i\le1$. In the second $p_i\le p_k$ and $m_i\ge0$. In the last $p_k\ge0$ and the bracket is nonnegative by (4). Therefore

$$\boxed{P_k\le p_1+p_2+\dots+p_k.}\tag{6}$$

This is the wave-optical brightness theorem. For $k=1$ it says that no output channel can carry more than $p_1$, the power of the most strongly filled input eigenmode.

**The bound can be reached.** Let $v_i$ be the columns of $V$, and take

$$S=\sum_{i=1}^k v_iu_i^\dagger .$$

Then $S^\dagger S=\sum_{i\le k}u_iu_i^\dagger\le I$, so this matrix satisfies (1). It sends eigenmode $u_i$ into output $v_i$, and $P_k=\sum_{i\le k}p_i$. The right side of (6) is thus the maximum over all contractions.

## 6. Consequences

**Equally filled incoherent inputs.** Suppose $N$ input channels carry $P/N$ each, have no mutual correlations, and the other inputs are dark. Then $\rho_{\rm in}$ is diagonal, with $N$ eigenvalues $P/N$ and the rest zero. From (6),

$$P_k\le P\,\min\!\left(\frac kN,1\right). \tag{7}$$

One output channel receives at most $P/N$.

The absence of correlations matters here. If the same $N$ channels carry equal powers with amplitudes that do not fluctuate, then $\rho_{\rm in}=aa^\dagger$ has the single nonzero eigenvalue $P$. The bound for one channel is then $P$, and the construction of section 5 reaches it.

**Cascades.** I can choose the columns of $V$ as the eigenvectors belonging to the $k$ largest eigenvalues of $\rho_{\rm out}$. Equation (6) then says that the sum of the $k$ largest eigenvalues does not grow on passing through the device. Applied stage by stage, this shows that a chain of passive devices obeys the bound set by the light entering the first one.

**Fluctuating devices.** Let $S$ be drawn at random from contractions, independently of $a$. For each draw, (6) holds with the same $\rho_{\rm in}$. Averaging over the draws leaves the right side unchanged, so a random scrambler of this kind obeys the same bound.

**Broad spectra.** Under premise 2 each narrow frequency slice obeys (6) separately. The total bound is the sum of the slice bounds.

## 7. From channels to rays

To connect (7) with radiance I need the number of channels in a beam. I take a square port of side $L$ and area $A=L^2$ in a lossless medium of refractive index $n_r$, and describe its field by plane waves with periodic boundary conditions. The transverse wavevectors are

$$q=\frac{2\pi}{L}(i,j),\qquad i,j\ \text{integers}.$$

With vacuum wavelength $\lambda_0$, a wave at angle $\theta$ to the normal has $|q|=(2\pi n_r/\lambda_0)\sin\theta$. A cone of half-angle $\Theta$ therefore contains the integer pairs with

$$i^2+j^2<R^2,\qquad R=\frac{L\,n_r\sin\Theta}{\lambda_0}.$$

I draw a unit square around each such pair. A point of a square lies at most $1/\sqrt2$ from its centre, so the squares together cover the disc of radius $R-1/\sqrt2$ and fit into the disc of radius $R+1/\sqrt2$. For $R>1/\sqrt2$ the count $N_s$ obeys

$$\pi\Big(R-\tfrac1{\sqrt2}\Big)^2\le N_s\le\pi\Big(R+\tfrac1{\sqrt2}\Big)^2. \tag{8}$$

The ratio $N_s/(\pi R^2)$ tends to 1 as $R$ grows. In this many-channel limit, the number of spatial channels per polarisation is

$$N_s=\frac{G}{\lambda_0^2},\qquad G=\pi A\,n_r^2\sin^2\Theta. \tag{9}$$

The quantity $G$ is the étendue. To see its ray form, I convert the area element in wavevector space:

$$|q|\,d|q|\,d\phi=\left(\frac{2\pi n_r}{\lambda_0}\right)^2\cos\theta\,\sin\theta\,d\theta\,d\phi .$$

One channel occupies the area $(2\pi)^2/A$ there, so a solid angle $d\Omega=\sin\theta\,d\theta\,d\phi$ holds $A\,n_r^2\cos\theta\,d\Omega/\lambda_0^2$ channels per polarisation. Integration over the cone returns (9).

If each channel carries power $w$ and $g$ polarisations are filled, the power in $d\Omega$ is $g\,w\,A\,n_r^2\cos\theta\,d\Omega/\lambda_0^2$. The radiance, defined as power per projected area and solid angle, is

$$\mathcal L=\frac{g\,n_r^2}{\lambda_0^2}\,w. \tag{10}$$

It does not depend on direction. An equally filled beam is thus a beam of uniform radiance within its cone.

At the output, (7) gives the mean power per channel $P_k/k\le P/N=w_{\rm in}$. Inserting this into (10), with $\mathcal L_{\rm out}$ averaged over the étendue of the output port, I obtain

$$\frac{\mathcal L_{\rm out}}{g_{\rm out}n_{\rm out}^2}\le\frac{\mathcal L_{\rm in}}{g_{\rm in}n_{\rm in}^2}. \tag{11}$$

For $g_{\rm out}=g_{\rm in}$ this is the ray brightness theorem: $\mathcal L/n_r^2$ cannot increase. For two polarisations in, one out, and equal indices, the output radiance is at most half the input radiance.

## 8. Conversion to one polarisation

Now let the incident beam fill $N_s$ spatial channels equally, without correlations between different spatial channels. Each has two polarisation amplitudes $a_x,a_y$ with the same coherency matrix

$$J=\frac{P}{2N_s}\begin{pmatrix}1+s_1&s_2-is_3\\ s_2+is_3&1-s_1\end{pmatrix},\qquad D=\sqrt{s_1^2+s_2^2+s_3^2}\le1 .$$

Here $s_1,s_2,s_3$ are real normalised Stokes parameters and $D$ is the degree of polarisation. The matrix without its prefactor has trace 2 and determinant $1-D^2$, so its eigenvalues are $1\pm D$. The full $\rho_{\rm in}$ has $N_s$ eigenvalues $P(1+D)/(2N_s)$ and $N_s$ eigenvalues $P(1-D)/(2N_s)$.

The output port accepts one polarisation in $k$ spatial channels. I define

$$\gamma=\frac{k}{N_s}=\frac{G_{\rm out}}{G_{\rm in}},$$

where the second equality uses (9) at a common wavelength. Adding the $k$ largest eigenvalues gives

$$\frac{P_k}{P}\le\frac{1+D}{2}\min(\gamma,1)+\frac{1-D}{2}\min\big(\max(\gamma-1,0),1\big). \tag{12}$$

For unpolarised light, $D=0$, the two terms combine to

$$\boxed{\frac{P_k}{P}\le\min\!\left(\frac{\gamma}{2},1\right).}\tag{13}$$

At unchanged étendue at most half of the incident power can leave in one polarisation. To convert all of it, the output étendue must be at least twice the input étendue.

**Direct check for one spatial channel.** A single output has $b=\alpha a_x+\beta a_y$. Inserting the trial input $(\alpha^*,\beta^*)$ into the passivity condition gives $(|\alpha|^2+|\beta|^2)^2\le|\alpha|^2+|\beta|^2$, hence $|\alpha|^2+|\beta|^2\le1$. For unpolarised light of power $P_1$ the cross terms average to zero, and $\langle|b|^2\rangle=(|\alpha|^2+|\beta|^2)P_1/2\le P_1/2$.

**A device that reaches full conversion.** An ideal polarising splitter sends $x$ into path 1 and $y$ into path 2, where a half-wave plate turns $y$ into $x$. With outputs ordered as $x$ and $y$ in path 1, then $x$ and $y$ in path 2,

$$S=\begin{pmatrix}1&0\\0&0\\0&1\\0&0\end{pmatrix},\qquad S^\dagger S=I .$$

All the power is now $x$-polarised, but it occupies two spatial channels for each input channel. This is $\gamma=2$, in agreement with (13).

## 9. Light returned to the LED

A reflective polariser can send the rejected light back to a reflecting LED. I need to see which $\rho_{\rm in}$ then enters the theorem.

In my model the LED emits power $e$ into each of the $2N_s$ channels, and this emission is unaffected by returned light. The polariser transmits all of $x$ and returns all of $y$. The LED sends back a fraction $r$ of the returned light, with $0\le r<1$, spread equally over the same $2N_s$ channels and uncorrelated with the emission, with earlier passes and between channels. Powers then add. The steady powers per channel incident on the polariser satisfy

$$J_x=e+\frac r2J_y,\qquad J_y=e+\frac r2J_y .$$

The factor $1/2$ is the share of each polarisation. The solution is

$$J_x=J_y=\frac{e}{1-r/2}.$$

The transmitted power is $N_sJ_x$ and the emitted power is $2N_se$. Their ratio is

$$\eta=\frac{1}{2-r}. \tag{14}$$

For $r>0$ this exceeds $1/2$ at unchanged étendue. Energy is conserved: per spatial channel the LED absorbs $(1-r)J_y$, and $J_x+(1-r)J_y=(2-r)J_x=2e$.

There is no conflict with (13). By premise 3 the input list must include the returned light, so the incident power is $2N_sJ_x$, of which half is transmitted. What recycling raises is the eigenvalue $J_x$ of the incident coherency matrix, and the output channel carries that value. The $P$ in (13) is the power incident on the converter, which equals the emitted power when nothing is returned.

## 10. Numerical illustration: an unpolarised LED feeding a polarised port

I take a model LED in air, with refractive index set to 1. Its assumed parameters are a square emitting area of 1 mm², a numerical aperture $n_r\sin\Theta$ of 1, an optical power of 1 W and a narrow band at 530 nm. Its light is unpolarised and fills its channels equally, without correlations between them.

From (9), the étendue is 3.14 mm² sr and the number of spatial channels is 1.12 × 10⁷. With two polarisations, the power per channel is 4.47 × 10⁻⁸ W. By (6), no passive converter that returns no light to the LED can put more than this into a single output channel.

The receiving port is square, accepts one polarisation, and has an assumed numerical aperture of 0.25. For a port of area $A_{\rm out}$,

$$\gamma=\frac{A_{\rm out}\,(n_r\sin\Theta)_{\rm out}^2}{A_{\rm in}\,(n_r\sin\Theta)_{\rm in}^2}.$$

With no light returned to the LED, (13) gives the following limits for four assumed port areas.

| Port area (mm²) | $\gamma$ | Largest polarised power (W) |
|---|---|---|
| 8 | 0.500 | 0.250 |
| 16 | 1.00 | 0.500 |
| 24 | 1.50 | 0.750 |
| 32 | 2.00 | 1.00 |

The smallest port has the smallest $R$ of all ports here, including the LED. For it, (8) limits the relative error of the channel count (9) to 0.00106.

The port that matches the LED's étendue has an area of 16.0 mm² and can receive at most 0.500 W in one polarisation. Receiving the full power requires at least 32.0 mm² at the same numerical aperture.

Finally I add the recycling of section 9 at matched étendue, with an assumed return fraction $r$ of 0.7. The polarised output becomes 0.769 W. The power incident on the polariser is then 1.54 W, and half of it is transmitted, the most that (13) allows.